# Pull-off force of a rigid sphere from a flat wafer: test program

```python
# RESULT UNDER TEST: a rigid sphere (radius R) near a rigid flat wafer has
# pull-off force 2*pi*R*W, if the surface forces have a range much below R.
# W  : work of adhesion per area, integral of the flat-flat attraction
#      pressure from its zero (gap z0) to infinity.
# D  : smallest gap between sphere and wafer.
# Reduced units: lengths in z0, energies per area in W.
# Example units: nm, nN, so that 1 J/m^2 = 1 nN/nm and 1 GPa = 1 nN/nm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar, brentq
from scipy.special import j0

pi = np.pi


def pressure(t):
    """Flat-flat attraction pressure in W/z0 at gap t*z0."""
    return 8 / 3 * (t**-3.0 - t**-9.0)


def energy(t):
    """Work per area, in W, to part flats from gap t*z0 to infinity."""
    return (4 * t**-2.0 - t**-8.0) / 3


def energy_tail(t):
    """Integral of energy from t to infinity."""
    return 4 / (3 * t) - 1 / (21 * t**7.0)


def additive_force(D, R):
    """Closed form for the whole sphere with additive pair forces."""
    return 2 * pi * (R * (energy(D) + energy(D + 2 * R))
                     - energy_tail(D) + energy_tail(D + 2 * R))


def maximum(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


# --- work of adhesion from its definition ---
work_check = quad(pressure, 1, np.inf)[0]
assert abs(work_check - 1) < 1e-7
length_check = quad(energy, 1, np.inf)[0]
assert abs(length_check - 9 / 7) < 1e-7

# --- sphere force from the pair energy by nested quadrature ---
alpha, beta = 16 / pi, 120 / pi


def pair_energy(r):
    return -alpha * r**-6.0 + beta * r**-12.0


def halfspace_pull(h):
    """Pull per volume on matter at height h above the half-space."""
    return quad(lambda t: -2 * pi * h**2 * t
                * pair_energy(h * np.sqrt(1 + t * t)),
                0, np.inf, epsabs=1e-11, epsrel=1e-9)[0]


R_test = 20.0
pair_errors = []
for D_test in (1.0, 1.5):
    edges = [0, 0.5, 2, 8, 2 * R_test]
    direct = sum(quad(lambda s: pi * s * (2 * R_test - s)
                      * halfspace_pull(D_test + s), a, b,
                      epsabs=1e-6, epsrel=1e-8)[0]
                 for a, b in zip(edges[:-1], edges[1:]))
    pair_errors.append(abs(direct / additive_force(D_test, R_test) - 1))
assert max(pair_errors) < 1e-5

# --- maximum force: value, leading correction and position ---
size_rows = []
for R in (10.0, 30.0, 100.0):
    D_max, F_max = maximum(lambda D: additive_force(D, R), 0.9, 1.3)
    ratio = F_max / (2 * pi * R)
    assert abs(ratio - (1 - 9 / (7 * R))) < 1.3 / R**2
    size_rows.append((R, ratio))
    if R == 100.0:
        shift_ratio = (D_max - 1) * 16 * R
        assert abs(shift_ratio - 1) < 0.05

# --- ring sum over the curved surface, two different pressure laws ---
node, weight = np.polynomial.legendre.leggauss(400)
angle, angle_weight = pi / 4 * (node + 1), pi / 4 * weight
morse_length = 0.3


def morse_pressure(t):
    e = np.exp(-(t - 1) / morse_length)
    return 2 / morse_length * (e - e * e)


def ring_force(D, R, law):
    gap = D + R * (1 - np.cos(angle))
    area = 2 * pi * R**2 * np.sin(angle) * np.cos(angle)
    return np.sum(angle_weight * area * law(gap))


assert abs(quad(morse_pressure, 1, 40)[0] - 1) < 1e-7
R_ring = 200.0
ring_ratios = []
for law, reach in ((pressure, 9 / 7), (morse_pressure, 1.5 * morse_length)):
    F_max = maximum(lambda D: ring_force(D, R_ring, law), 0.9, 1.3)[1]
    ratio = F_max / (2 * pi * R_ring)
    assert abs(ratio - (1 - reach / R_ring)) < 2 / R_ring**2
    ring_ratios.append(ratio)

# --- a stable resting gap exists only below the maximum force ---
D_grid = np.linspace(0.82, 8, 40001)
F_grid = additive_force(D_grid, 100.0)


def stable_gaps(load):
    V = cumulative_trapezoid(F_grid - load, D_grid, initial=0)
    return int(np.sum((V[1:-1] < V[:-2]) & (V[1:-1] < V[2:])))


ideal = 2 * pi * 100.0
below, above = stable_gaps(0.96 * ideal), stable_gaps(1.01 * ideal)
assert below == 1 and above == 0

# ================= worked example =================
R_nm, W, z0, T = 20.0, 0.1, 0.3, 300.0
young, poisson = 70.0, 0.17
F_ideal = 2 * pi * R_nm * W
D_ex, F_ex = maximum(lambda D: additive_force(D, R_nm / z0), 0.9, 1.3)
F_finite = F_ex * W * z0
rest_gap = z0 * brentq(energy, 0.7, 0.95)
t_peak, p_peak = maximum(pressure, 1.0, 2.0)

# --- elastic deformation: self-consistent gap of two half-spaces ---
# x is the radius in sqrt(R*z0); softness is the Tabor parameter to the 3/2.
modulus = young / (2 * (1 - poisson**2))
softness = np.sqrt(R_nm) * W / (modulus * z0**1.5)
tabor = softness**(2 / 3)
R_soft = modulus**2 * z0**3 / W**2
n_x, w_x = np.polynomial.legendre.leggauss(300)
x_end = 12.0
x, w_x = x_end / 2 * (n_x + 1), x_end / 2 * w_x
n_q, w_q = np.polynomial.legendre.leggauss(220)
q, w_q = 12.5 * (n_q + 1), 12.5 * w_q
bessel = j0(np.outer(x, q))
bulge = (bessel * w_q) @ (bessel.T * (x * w_x))
# Known pair: this pressure has a closed surface displacement.
known = ((1 + x**2)**-0.5 + (1 + x**2)**-1.5) / 3
bulge_error = np.max(np.abs(bulge @ (1 + x**2)**-2.5 - known))
assert bulge_error < 1e-3


def elastic_ratio(d, soft):
    """Force over 2*pi*R*W at remote approach d (in z0)."""
    rigid_gap = d + x**2 / 2
    gap = rigid_gap.copy()
    for _ in range(1000):
        change = rigid_gap - 2 * soft * (bulge @ pressure(gap)) - gap
        gap = gap + 0.2 * change
        if np.max(np.abs(change)) < 1e-10:
            break
    assert np.max(np.abs(change)) < 1e-8
    return np.sum(w_x * x * pressure(gap)) + energy(d + x_end**2 / 2)


assert abs(maximum(lambda d: elastic_ratio(d, 0.0), 0.9, 1.5)[1] - 1) < 1e-6
d_elastic, f_elastic = maximum(lambda d: elastic_ratio(d, softness), 0.9, 1.5)

# --- one bump at the apex, radial sum over the local gap ---
bump_radius, bump_height = 2.0, 0.5
r = np.linspace(0, 80, 40001)


def profile_force(D, bump):
    rise = r**2 / (2 * R_nm)
    if bump:
        rise = np.minimum(r**2 / (2 * bump_radius), bump_height + rise)
    integrand = 2 * pi * r * W / z0 * pressure((D + rise) / z0)
    return np.trapezoid(integrand, r) if hasattr(np, "trapezoid") \
        else np.trapz(integrand, r)


assert abs(maximum(lambda D: profile_force(D, False), 0.25, 0.4)[1]
           / F_ideal - 1) < 1e-3
D_bump, F_bump = maximum(lambda D: profile_force(D, True), 0.22, 0.4)

# --- humid air, contact potential, retardation ---
# 4*pi*R*tension is the full-wetting limit for a gap far below the meniscus
# height and a neck far narrower than R. This 20 nm tip at a 0.3 nm gap is
# outside that limit: a meniscus there pulls with about 12 to 14 nN.
water_tension = 0.072
F_water = 4 * pi * R_nm * water_tension
voltage = 0.5
F_volt = pi * const.epsilon_0 * voltage**2 * R_nm / z0 * 1e9
far_share = energy(5.0 / z0)

# --- thermally activated escape under a dead load ---
kT = const.k * T * 1e18
attempt_rate, hold_time = 1e10, 1.0
needed = kT * np.log(attempt_rate * hold_time)


def barrier(fraction):
    """Escape barrier in nN nm at load fraction*F_ideal."""
    inner = brentq(lambda t: energy(t) - fraction, 0.79, 1.0)
    outer = brentq(lambda t: energy(t) - fraction, 1.0, 50.0)
    work = energy_tail(inner) - energy_tail(outer)
    return F_ideal * z0 * (work - fraction * (outer - inner))


hot_fraction = brentq(lambda f: barrier(f) - needed, 0.2, 0.99999)

print("TESTS (reduced units: z0 = 1, W = 1)")
print(f"largest relative error, pair sum vs closed form: {max(pair_errors):.1e}")
for R, ratio in size_rows:
    print(f"whole sphere, R/z0 = {R:.0f}: F_max/(2 pi R W) = {ratio:.5f}")
print(f"outward shift of maximum over z0^2/(16R), R/z0=100: {shift_ratio:.3f}")
print(f"ring sum, R/z0 = {R_ring:.0f}, 3-9 law: ratio = {ring_ratios[0]:.5f}")
print(f"ring sum, R/z0 = {R_ring:.0f}, Morse law: ratio = {ring_ratios[1]:.5f}")
print(f"Morse decay length: {morse_length:.1f} z0")
print(f"stable gaps at load 0.96 and 1.01 of 2 pi R W: {below}, {above}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"tip radius R = {R_nm:.0f} nm")
print(f"work of adhesion W = {W:.2f} J/m^2")
print(f"zero-pressure gap z0 = {z0:.2f} nm")
print(f"temperature = {T:.0f} K")
print(f"Young modulus = {young:.0f} GPa, Poisson ratio = {poisson:.2f}")
print("EXAMPLE RESULTS")
print(f"ideal pull-off force 2 pi R W = {F_ideal:.2f} nN")
print(f"whole-sphere pull-off force = {F_finite:.2f} nN")
print(f"finite-size change = {100 * (F_finite / F_ideal - 1):.2f} %")
print(f"resting gap at zero load = {rest_gap:.3f} nm")
print(f"peak flat-flat attraction = {p_peak * W / z0:.3f} GPa")
print(f"gap at peak attraction = {t_peak * z0:.3f} nm")
print(f"lateral scale sqrt(R z0) = {np.sqrt(R_nm * z0):.2f} nm")
print("NEGLECTED EFFECTS")
print(f"combined elastic modulus = {modulus:.1f} GPa")
print(f"Tabor parameter = {tabor:.3f}")
print(f"elastic pull-off over rigid pull-off = {f_elastic:.4f}")
print(f"radius where Tabor parameter is 1 = {R_soft:.0f} nm")
print(f"bump radius = {bump_radius:.1f} nm, height = {bump_height:.1f} nm")
print(f"pull-off force with bump = {F_bump:.2f} nN")
print(f"force with bump over ideal = {F_bump / F_ideal:.3f}")
print(f"water surface tension (rough) = {water_tension:.3f} N/m")
print(f"meniscus force, full wetting, small-gap large-R limit = {F_water:.1f} nN")
print(f"contact potential difference = {voltage:.1f} V")
print(f"electrostatic force at z0, upper estimate = {F_volt:.2f} nN")
print(f"share of w left beyond 5 nm = {100 * far_share:.2f} %")
print(f"attempt rate = {attempt_rate:.0e} 1/s, hold time = {hold_time:.0f} s")
print(f"barrier crossed in hold time = {needed / kT:.1f} kT")
print(f"load for thermal escape over ideal = {hot_fraction:.3f}")
print("PASS")
```

Running it gives:

```
TESTS (reduced units: z0 = 1, W = 1)
largest relative error, pair sum vs closed form: 2.2e-16
whole sphere, R/z0 = 10: F_max/(2 pi R W) = 0.88112
whole sphere, R/z0 = 30: F_max/(2 pi R W) = 0.95826
whole sphere, R/z0 = 100: F_max/(2 pi R W) = 0.98725
outward shift of maximum over z0^2/(16R), R/z0=100: 1.004
ring sum, R/z0 = 200, 3-9 law: ratio = 0.99361
ring sum, R/z0 = 200, Morse law: ratio = 0.99775
Morse decay length: 0.3 z0
stable gaps at load 0.96 and 1.01 of 2 pi R W: 1, 0
EXAMPLE INPUTS (rough typical values)
tip radius R = 20 nm
work of adhesion W = 0.10 J/m^2
zero-pressure gap z0 = 0.30 nm
temperature = 300 K
Young modulus = 70 GPa, Poisson ratio = 0.17
EXAMPLE RESULTS
ideal pull-off force 2 pi R W = 12.57 nN
whole-sphere pull-off force = 12.33 nN
finite-size change = -1.91 %
resting gap at zero load = 0.238 nm
peak flat-flat attraction = 0.342 GPa
gap at peak attraction = 0.360 nm
lateral scale sqrt(R z0) = 2.45 nm
NEGLECTED EFFECTS
combined elastic modulus = 36.0 GPa
Tabor parameter = 0.179
elastic pull-off over rigid pull-off = 0.9655
radius where Tabor parameter is 1 = 3507 nm
bump radius = 2.0 nm, height = 0.5 nm
pull-off force with bump = 3.14 nN
force with bump over ideal = 0.250
water surface tension (rough) = 0.072 N/m
meniscus force, full wetting, small-gap large-R limit = 18.1 nN
contact potential difference = 0.5 V
electrostatic force at z0, upper estimate = 0.46 nN
share of w left beyond 5 nm = 0.48 %
attempt rate = 1e+10 1/s, hold time = 1 s
barrier crossed in hold time = 23.0 kT
load for thermal escape over ideal = 0.863
PASS
```
